Spinless fermions occupy two orbitals, $a$ and $b$, on each of the $N$ sites of a periodic hypercubic lattice in $d$ dimensions. The lattice has two sublattices, with $\eta_i=+1$ on A and $\eta_i=-1$ on B. There is one fermion per site on average and the temperature is zero. The extended Falicov-Kimball Hamiltonian is $H=H_0+V$ with

$$V=-t_a\sum_{\langle ij\rangle}(a_i^\dagger a_j+a_j^\dagger a_i)-t_b\sum_{\langle ij\rangle}(b_i^\dagger b_j+b_j^\dagger b_i),\qquad H_0=U\sum_i n^a_i n^b_i+B\sum_i\tau^z_i .$$

Each bond is counted once, the hoppings are real, and $U>0$. The pseudospin operators are $\tau^z_i=(n^a_i-n^b_i)/2$, $\tau^+_i=a_i^\dagger b_i$, $\tau^-_i=b_i^\dagger a_i$, with $\tau^\pm=\tau^x\pm i\tau^y$. The field is the level splitting $B=\epsilon_a-\epsilon_b$; the constant $N(\epsilon_a+\epsilon_b)/2$ is dropped, and $B\ge0$ is chosen by naming the upper orbital $a$. No term converts $a$ into $b$. The number of $a$ fermions is $n$, and $w=|t_a|+|t_b|$.

**(a) Find the symmetries of $H$, and derive the effective Hamiltonian on singly occupied sites to leading order in $t/U$. State the order of the error.**

*Solution.* Each term of $H$ conserves $N_a$ and $N_b$ separately, so $T^z=\sum_i\tau^z_i=n-N/2$ commutes with $H$. The field shifts each sector by $BT^z$ and leaves the eigenstates unchanged. The symmetry generated by $T^z$ rotates the phase of $a^\dagger b$. The substitution $b_i\to\eta_i b_i$ preserves the anticommutators and densities and reverses $t_b$, because $\eta_i\eta_j=-1$ on each bond. It also sends $\tau_i^\pm\to\eta_i\tau_i^\pm$. The spectrum is therefore independent of the sign of $t_b$ on a bipartite lattice.

Let $P$ project on states with one fermion on each site, and $Q=1-P$. Projecting $H\Psi=E\Psi$ with $Q$ gives $Q\Psi=(E-QHQ)^{-1}QVP\Psi$, and projecting with $P$ then gives

$$\left[PH_0P+PVP+PVQ\,(E-QHQ)^{-1}QVP\right]P\Psi=E\,P\Psi .$$

One hop from a singly occupied state empties a site and doubles another, so $PVP=0$ and $QVP=VP$. The doubled site holds one $a$ and one $b$, and $T^z$ is unchanged, so $H_0$ rises by $U$ whatever $B$ is. To leading order the resolvent is $-1/U$:

$$H_{\rm eff}=B\,T^z-\frac{1}{U}\,PVVP .$$

The second hop must refill the empty site from the doubled one, so both hops act on one bond and $PVVP$ is a sum of bond terms. Take the bond $(1,2)$. Its two creation operators can be moved to the front of each basis state; since each site holds one fermion, the sign of this reordering is common to all states. Parallel states $a_1^\dagger a_2^\dagger|0\rangle$ and $b_1^\dagger b_2^\dagger|0\rangle$ are annihilated by the bond hopping through the Pauli principle. Define $|{\uparrow\downarrow}\rangle=a_1^\dagger b_2^\dagger|0\rangle$, $|{\downarrow\uparrow}\rangle=b_1^\dagger a_2^\dagger|0\rangle$ and $|D_i\rangle=a_i^\dagger b_i^\dagger|0\rangle$. The four hops are

$$a_2^\dagger a_1\,a_1^\dagger b_2^\dagger|0\rangle=|D_2\rangle,\qquad b_1^\dagger b_2\,a_1^\dagger b_2^\dagger|0\rangle=-b_1^\dagger a_1^\dagger|0\rangle=|D_1\rangle,$$

$$b_2^\dagger b_1\,b_1^\dagger a_2^\dagger|0\rangle=b_2^\dagger a_2^\dagger|0\rangle=-|D_2\rangle,\qquad a_1^\dagger a_2\,b_1^\dagger a_2^\dagger|0\rangle=-a_1^\dagger b_1^\dagger|0\rangle=-|D_1\rangle .$$

Hence $V|{\uparrow\downarrow}\rangle=-t_a|D_2\rangle-t_b|D_1\rangle$ and $V|{\downarrow\uparrow}\rangle=t_b|D_2\rangle+t_a|D_1\rangle$. The overlaps give diagonal elements $t_a^2+t_b^2$ of $VV$ and the off-diagonal element $-t_at_b-t_at_b=-2t_at_b$. After multiplication by $-1/U$ the diagonal element is $-(t_a^2+t_b^2)/U$ and the exchange element is $+2t_at_b/U$.

The operator $\tau_1^z\tau_2^z-\tfrac14$ is $0$ on parallel and $-\tfrac12$ on antiparallel states. The bilinear $\tau_2^+$ commutes with $a_1^\dagger$, so $\tau_1^-\tau_2^+|{\uparrow\downarrow}\rangle=\tau^-_1a_1^\dagger a_2^\dagger|0\rangle=+|{\downarrow\uparrow}\rangle$. With $\tau_1^x\tau_2^x+\tau_1^y\tau_2^y=\tfrac12(\tau_1^+\tau_2^-+\tau_1^-\tau_2^+)$, matching requires $-J_z/2=-(t_a^2+t_b^2)/U$ and $J_\perp/2=2t_at_b/U$:

$$H_{\rm eff}=\sum_{\langle ij\rangle}\left[J_z\left(\tau_i^z\tau_j^z-\tfrac14\right)+J_\perp\left(\tau_i^x\tau_j^x+\tau_i^y\tau_j^y\right)\right]+B\sum_i\tau_i^z,\qquad J_z=\frac{2(t_a^2+t_b^2)}{U},\quad J_\perp=\frac{4t_at_b}{U}.$$

This is the spin-$\tfrac12$ XXZ model in a field along $z$. The combinations

$$J_\pm\equiv J_z\pm|J_\perp|=\frac{2(|t_a|\pm|t_b|)^2}{U}$$

show that $J_z\ge|J_\perp|$, with equality when $|t_a|=|t_b|$.

Each hop changes the number of fermions on sublattice A by $\pm1$, while that number is fixed in the $P$ space. A return to $P$ needs an even number of hops, so the third order vanishes and the error is $O(t^4/U^3)$. The numerical check after this text confirms the bond identity symbolically and compares full low-energy spectra. For $t_a=1$, $t_b=-0.5$, doubling $U$ from 80 to 160 divides the largest level error by 7.99 on a $2\times3$ cluster, as $U^{-3}$ requires, and by 4.03 on a triangle, where the argument fails and a $t^3/U^2$ term survives for these hoppings (for $t_a=t_b$ it cancels and the ratio is 8.0). On a five-site ring the spectrum depends on the sign of $t_b$ and so tests the sign of $J_\perp$: at $U=80\,t_a$ the level error is $3.8\times10^{-5}\,t_a$ with the sign above and $1.8\times10^{-2}\,t_a$ with the opposite one.

**(b) Translate the pseudospin states into electronic phases. Relate the excitonic correlation $\rho_{ij}=\langle a_i^\dagger b_i\,b_j^\dagger a_j\rangle$ to the pseudospin model, find its sign pattern, and bound the condensate.**

*Solution.* The state $|F\rangle=\prod_i b_i^\dagger|0\rangle$ has a full $b$ band and an empty $a$ band: the band insulator is the fully polarized pseudospin state. The operator $\tau_i^+$ creates an $a$ particle and a $b$ hole on one site, a local exciton. It commutes with $\tau_j^\pm$ on other sites and $(\tau_i^+)^2=0$, so it creates a hard-core boson. Néel order of $\tau^z$ is orbital order, with $a$ on one sublattice and $b$ on the other. The excitonic order parameter is $\langle a_i^\dagger b_i\rangle=\langle\tau_i^x\rangle+i\langle\tau_i^y\rangle$, the in-plane pseudospin. It vanishes in a state of definite $n$, so on a finite lattice the order is read from $\rho_{ij}=\langle\tau_i^+\tau_j^-\rangle$ at large separation, or from the condensate density $n_0/N=N^{-2}\sum_{ij}s_is_j\rho_{ij}$, the number of condensed excitons per site, with $s_i=1$ or $\eta_i$.

The fermion eigenstate is not confined to the $P$ space. From (a), $\Psi=\psi-V\psi/U+O(t^2/U^2)$ with $\psi=P\Psi$. The operator $O=\tau_i^+\tau_j^-$ conserves the occupation of each site and commutes with $P$. The first-order change of $\langle O\rangle$ contains $\langle\psi|OV|\psi\rangle=\langle\psi|O\,PVP|\psi\rangle=0$ and the like term $\langle\psi|VO|\psi\rangle=0$. The neglected $t^4/U^3$ terms change a nondegenerate $\psi$ on a finite cluster by a relative amount $(t^4/U^3)/(t^2/U)=t^2/U^2$. So $\rho_{ij}$ equals its XXZ value up to $O(t^2/U^2)$; the check finds the error ratio 4.00 between $U=80$ and $160$ on an eight-site square cluster.

For the sign take $J_\perp<0$ and $0<n<N$. In the $\tau^z$ basis the off-diagonal elements are $J_\perp/2<0$ or zero, and exchanges connect all configurations of given $n$. Let $\psi$ be a real ground state. Replacing its amplitudes by absolute values keeps the diagonal energy and cannot raise the off-diagonal energy, so $|\psi|$ is a ground state too. If a non-negative ground state vanishes on one configuration, the eigenvalue equation there reads $0=\tfrac12J_\perp\times$(sum of the amplitudes of connected configurations), which forces those to vanish, and by connectivity the whole vector vanishes. Hence $|\psi|>0$ everywhere. The vector $|\psi|-\psi$ is also non-negative and a ground state or zero, so it is either zero or positive everywhere, and $\psi=\pm|\psi|$. Two such vectors cannot be orthogonal, so the ground state of the sector is unique. Then $\rho_{ij}$ is a sum of products of positive amplitudes, and $\rho_{ij}>0$: the correlations are uniform for $t_at_b<0$. The substitution of (a) gives $\eta_i\eta_j\rho_{ij}>0$, a staggered pattern, for $t_at_b>0$. Both patterns are tested in the fermion model at $U=20\,t_a$.

With $T^\pm=\sum_i\tau_i^\pm$ in the uniform case, $N n_0=\langle T^+T^-\rangle=\langle\mathbf T^2-(T^z)^2+T^z\rangle$. The total pseudospin is at most $S=N/2$, and $S(S+1)-M^2+M=(S+M)(S-M+1)$ with $M=n-N/2$, so

$$\frac{n_0}{N}\le\frac{n(N-n+1)}{N^2}.$$

An on-site hybridization $v\sum_i(a_i^\dagger b_i+b_i^\dagger a_i)=2v\sum_i\tau_i^x$ acts as an in-plane field and removes the phase symmetry, which is why such terms were excluded.

**(c) Find the field $B_{c2}$ above which the band insulator is the ground state of $H_{\rm eff}$.**

*Solution.* The state $|F\rangle$ has no antiparallel bond, so its energy is $-BN/2$. Flipping site $i$ costs $+B$ from the field and $2d\times(-J_z/2)$ from its bonds, and the flip hops to each neighbour with amplitude $J_\perp/2$. A plane wave has excitation energy

$$\omega_{\mathbf q}=B-dJ_z+J_\perp\sum_{\mu=1}^d\cos q_\mu ,$$

lowest at $\mathbf q=0$ for $J_\perp<0$ and at $(\pi,\dots,\pi)$ for $J_\perp>0$, where it equals $B-dJ_+$. So $|F\rangle$ is not the ground state for $B<dJ_+$.

For the converse, share the field among bonds. Each site belongs to $2d$ bonds, so $H_{\rm eff}$ is a sum of $dN$ bond operators containing $(B/2d)(\tau_i^z+\tau_j^z)$. A bond operator has eigenvalues $+B/2d$ and $-B/2d$ on the parallel states and $-J_z/2\pm J_\perp/2$ on the antiparallel combinations. For $B/2d\ge J_+/2$ the lowest is $-B/2d$, so $E\ge dN(-B/2d)=-BN/2$, which $|F\rangle$ attains. Therefore, with no approximation beyond $H_{\rm eff}$,

$$B_{c2}=d\,(J_z+|J_\perp|)=\frac{2dw^2}{U}.$$

**(d) Solve the problem of one $a$ particle and one $b$ hole in the fermion model at any $U$, and compare its threshold with (c).**

*Solution.* Relative to $|F\rangle$, the state $a_i^\dagger b_j|F\rangle$ has $H_0$ energy $B+U(1-\delta_{ij})$, since the $a$ fermion meets a $b$ fermion unless it sits on the hole. Use $a_i^\dagger=N^{-1/2}\sum_{\mathbf k}e^{-i\mathbf k\cdot\mathbf r_i}a^\dagger_{\mathbf k}$ and likewise for $b$, with bands $\varepsilon_{a,b}(\mathbf k)=-2t_{a,b}\sum_\mu\cos k_\mu$. At total momentum $\mathbf Q$ the basis is $|\mathbf k\rangle=a^\dagger_{\mathbf k+\mathbf Q}b_{\mathbf k}|F\rangle$. The on-site state of that momentum is $|L\rangle=N^{-1/2}\sum_ie^{i\mathbf Q\cdot\mathbf r_i}a_i^\dagger b_i|F\rangle=N^{-1/2}\sum_{\mathbf k}|\mathbf k\rangle$, and the term $-U\delta_{ij}$ is $-U|L\rangle\langle L|$. With $x_{\mathbf k}=\varepsilon_b(\mathbf k)-\varepsilon_a(\mathbf k+\mathbf Q)$, the eigenvalue equation is $(B+U-x_{\mathbf k}-\omega)\phi_{\mathbf k}=(U/N)\sum_{\mathbf k'}\phi_{\mathbf k'}$. Dividing by the bracket and summing over $\mathbf k$ gives

$$\frac1U=\left\langle\frac{1}{E-x_{\mathbf k}}\right\rangle_{\mathbf k}=\sum_{p\ge0}\frac{\langle x^p\rangle}{E^{p+1}},\qquad E=U+B-\omega .$$

Per direction $x$ contributes $2\,\mathrm{Re}[(t_ae^{iQ_\mu}-t_b)e^{ik_\mu}]$, a cosine of amplitude $2|t_ae^{iQ_\mu}-t_b|\le2w$. On the infinite lattice its phase is removed by shifting $k_\mu$, odd moments vanish, and even moments grow with the amplitudes. The right side at fixed $E$ is then largest, the root $E$ largest and $\omega$ lowest, at amplitude $2w$. This means $\mathbf Q=0$ for $t_at_b<0$ and $(\pi,\dots,\pi)$ for $t_at_b>0$, as in (c). The threshold $\omega=0$ is $B=E-U$ with $x=2w\sum_\mu\cos k_\mu$. The root for a bound pair lies above the largest value of $x$, where the series converges. In $d=1$ and $2$ the average diverges as $E$ approaches that value from above, so the root exists for every $U>0$. In $d\ge3$ the average stays finite there, and on the infinite lattice the root exists only above a minimum $U$.

The substitution $s=\tan(k/2)$ gives, for $E>|A|$,

$$\int_{-\pi}^{\pi}\frac{dk}{2\pi}\frac{1}{E-A\cos k}=\frac1{\pi}\int_{-\infty}^{\infty}\frac{ds}{(E-A)+(E+A)s^2}=\frac{1}{\sqrt{E^2-A^2}} .$$

For $d=1$, $A=2w$, so $E^2=U^2+4w^2$ and $B=\sqrt{U^2+4w^2}-U=2w^2/U-2w^4/U^3+\dots$ For $d=2$, write $\cos k_x+\cos k_y=2\cos u\cos v$ with $u,v=(k_x\pm k_y)/2$; by periodicity $u$ and $v$ may be averaged independently. The $u$ average has $A=4w\cos v$, and the $v$ average is a complete elliptic integral:

$$\frac1U=\frac{2}{\pi E}K(\kappa),\qquad\kappa=\left(\frac{4w}{E}\right)^2,\qquad K(\kappa)=\int_0^{\pi/2}\frac{dv}{\sqrt{1-\kappa\cos^2v}} .$$

For large $U$ let $\mu_p=\langle x^p\rangle$. Multiplying the series by $UE$ gives $E=U+\mu_2U/E^2+\mu_4U/E^4+\dots$ Inserting $E\approx U+\mu_2/U$ gives $U/E^2\approx U^{-1}(1-2\mu_2/U^2)$, so $B=\mu_2/U+(\mu_4-2\mu_2^2)/U^3+\dots$ With $\langle\cos^2\rangle=\tfrac12$, $\mu_2=2dw^2$, which reproduces (c). In $d=2$, $\langle\cos^4\rangle=\tfrac38$ gives $\mu_4=16w^4(2\cdot\tfrac38+6\cdot\tfrac14)=36w^4$, and $2\mu_2^2=32w^4$, so

$$B=\frac{4w^2}{U}+\frac{4w^4}{U^3}+\dots$$

Below the exact threshold $B=E-U$, of which this is the large-$U$ expansion, $|F\rangle$ is not the ground state, at any $U$ in $d=1$ and $2$. That no state of several excitons overtakes $|F\rangle$ at a higher field was proved in (c) for $H_{\rm eff}$, and is not shown here for the fermion model at finite $U$.

**(e) Find the best product state of $H_{\rm eff}$ for all $B\ge0$, its order parameters and its transitions. Examine $t_b=0$ and $|t_a|=|t_b|$.**

*Solution.* The site state $\cos\frac\theta2|{\uparrow}\rangle+e^{i\varphi}\sin\frac\theta2|{\downarrow}\rangle$ has $\langle\tau^z\rangle=\tfrac12\cos\theta$ and $\langle\tau^+\rangle=\tfrac12\sin\theta\,e^{i\varphi}$. With the field shared as in (c), the energy of a product state is a sum of $dN$ bond functions of two sites. It is bounded below by $dN$ times the minimum of one bond function, and on a bipartite lattice the bound is reached by repeating the minimizing pair on A and B. The in-plane term $\tfrac14J_\perp\sin\theta_A\sin\theta_B\cos(\varphi_A-\varphi_B)$ is lowest for $\varphi_A-\varphi_B=0$ if $J_\perp<0$ and $\pi$ if $J_\perp>0$. With $h=B/d$ the energy per site $e$ obeys

$$\frac{4e}{d}=J_z(\cos\theta_A\cos\theta_B-1)-|J_\perp|\sin\theta_A\sin\theta_B+h(\cos\theta_A+\cos\theta_B).$$

Set $\theta_{A,B}=\sigma\pm\delta$, $x=\cos\sigma$, $y=\cos\delta$. The addition theorems give $\cos\theta_A\cos\theta_B=x^2y^2-(1-x^2)(1-y^2)=x^2+y^2-1$, $\sin\theta_A\sin\theta_B=(1-x^2)y^2-x^2(1-y^2)=y^2-x^2$ and $\cos\theta_A+\cos\theta_B=2xy$. Collecting terms and completing the square,

$$\frac{4e}{d}+2J_z=J_+x^2+2hxy+J_-y^2=J_+\left(x+\frac{hy}{J_+}\right)^2+\left(J_--\frac{h^2}{J_+}\right)y^2 ,$$

to be minimized over $|x|,|y|\le1$. The mean polarization is $m=\tfrac14(\cos\theta_A+\cos\theta_B)=xy/2$.

For $h^2<J_+J_-$ both coefficients are positive and the minimum is $x=y=0$, that is $\theta_A=\pi$, $\theta_B=0$. This is the orbital-ordered state, with $e=-dJ_z/2$, $m=0$ and no in-plane component. It ends at

$$B_{c1}=d\sqrt{J_+J_-}=d\sqrt{J_z^2-J_\perp^2}=\frac{2d\,|t_a^2-t_b^2|}{U}.$$

For $J_+J_-<h^2<J_+^2$ the last coefficient is negative, so $y^2=1$ is best, and the square vanishes at $x=-hy/J_+$, which lies in the allowed range. Taking $y=1$ gives $\theta_A=\theta_B=\sigma$ with $\cos\sigma=-B/B_{c2}$. Using $J_--2J_z=-J_+$,

$$m=-\frac{B}{2B_{c2}},\qquad|\langle a^\dagger b\rangle|=\frac12\sqrt{1-\frac{B^2}{B_{c2}^2}},\qquad e=-\frac{B_{c2}}4-\frac{B^2}{4B_{c2}} .$$

Orbital order is absent and the in-plane moment is finite, with a free overall phase: this is the excitonic insulator. Its condensate density for large $N$ is $|\langle a^\dagger b\rangle|^2=\tfrac14-m^2$. At $B_{c2}$ the moment vanishes continuously and $e=-B/2$ joins the band insulator, which by (c) is the minimum above $B_{c2}$.

At $B=B_{c1}$ the last coefficient is zero, and the whole line $x=-y\sqrt{J_-/J_+}$ is degenerate. It carries both orders and runs from $m=0$ to $m=-\tfrac12\sqrt{J_-/J_+}=-\tfrac12\big||t_a|-|t_b|\big|/w$. As $B$ crosses $B_{c1}$, $m$ jumps between these ends. The degeneracy belongs to product states, so the location and order of the lower transition in the quantum model do not follow from it.

At $t_b=0$, $J_+=J_-$ and $B_{c1}=B_{c2}=2dt_a^2/U$: the window closes at this order. At any $U$ each $n_i^b$ then commutes with $H$, and in eigenstates of definite $n_i^b$ both $\langle a_i^\dagger b_i\rangle$ and $\rho_{i\ne j}$ vanish. At $|t_a|=|t_b|$, $B_{c1}=0$ and the orbital-ordered interval shrinks to a point. The three-phase sequence needs $t_at_b\neq0$ and $|t_a|\ne|t_b|$.

**(f) Evaluate the results on the square lattice for the model parameters $t_a=1$, $t_b=-0.5$, $U=20$, $B=0.3$, and compare them with diagonalization of small clusters.**

*Solution.* Energies are in units of $t_a$, and $w=1.5$. The couplings are $J_z=2(1+0.25)/20=0.125$ and $J_\perp=4(1)(-0.5)/20=-0.1$, so $J_z/|J_\perp|=1.25$ and the in-plane pattern is uniform. The fields are $B_{c1}=4(0.75)/20=0.15$ and $B_{c2}=4(2.25)/20=0.45$. For $t_a=100$ meV these are 15 meV and 45 meV.

The one-exciton threshold from the elliptic equation is 0.4525 (45.25 meV), about 0.5% above the strong-coupling value, and the next-order term $4w^4/U^3=0.0025$ accounts for the shift. The $4\times4$ cluster gives 0.4552. Its momenta are multiples of $\pi/2$, so $\langle\cos^4\rangle=\tfrac12$, $\mu_4=16w^4(1+\tfrac32)=40w^4$, and the correction doubles to $8w^4/U^3=0.0051$. In $d=1$ the threshold is $\sqrt{409}-20=0.2237$ against $2w^2/U=0.225$.

In mean field the orbital-ordered energy is $-0.125$. Just above $B_{c1}$, $m=-\tfrac12(0.5/1.5)=-0.167$ and $|\langle a^\dagger b\rangle|=0.471$. At $B=0.3$, $m=-0.3/0.9=-0.333$, $\langle n^a\rangle=m+\tfrac12=0.167$, $|\langle a^\dagger b\rangle|=\tfrac12\sqrt{1-4/9}=0.373$ and $e=-0.1125-0.05=-0.1625$. A direct minimization over product states reproduces these formulas in all three phases and for both signs of $J_\perp$.

The accuracy of the mapping at $U=20$ depends on the cluster and on the quantity. The largest level error on the $2\times3$ cluster is 0.0076, about 6% of $J_z$. On the eight-site cluster with $n=2$ the condensate density is 0.208 for fermions and 0.213 for pseudospins, a difference of 2% of the latter. Energies and fields on that cluster, where every A site neighbours every B site, agree less well: the sector ground energies differ by up to 0.046, the upper field is 0.470 for fermions against 0.450, and the half-filled sector is left at $B=0.115$ against 0.135, a difference of 15%. The XXZ fields below are therefore results for $H_{\rm eff}$, and at $U=20$ they carry over to the fermion model only roughly.

For the XXZ model on the $4\times4$ torus the upper field is 0.45, reached from $n=1$, as (c) requires. At $B=0.3$ the ground sector is $n=4$, with $e=(-1.5412-0.3\times4)/16=-0.1713$, below the product-state value by 5% of its own magnitude. Its filling 0.25 exceeds the mean-field 0.167 by more than the cluster's step of $1/16$, so the mean-field polarization is not quantitative here. Define $M_z^2=\langle(\sum_i\eta_i\tau_i^z)^2\rangle/N^2$ and $M_\perp^2=\langle(T^x)^2+(T^y)^2\rangle/N^2=\langle T^+T^--T^z\rangle/N^2$. At $n=8$, $M_z^2=0.153$ exceeds the in-plane value per component, $0.126/2=0.063$. At $n=4$ the order is reversed, $0.019$ against $0.191/2=0.0955$. At $n=0$, $M_z^2=0$ and $M_\perp^2=0.031$, which is the finite-size background $(N/2)/N^2=1/32$. The dominant correlations thus follow the mean-field sequence.

The lower transition looks different. The half-filled sector is left at $B=0.104$, below the mean-field 0.15, and the next sector is $n=7$, so this cluster shows no jump. One size does not determine the field or the order of that transition for the infinite lattice.

At filling $1/4$ the condensate density for $N=8,16,20$ is $0.2131, 0.1753, 0.1683$ on square clusters and $0.1775, 0.1227, 0.1084$ on chains with the same couplings, each below the bounds $0.2188, 0.2031, 0.2000$ of (b); the mean-field value is $\tfrac14-\tfrac1{16}=0.1875$. From $N=8$ to $N=20$ it falls by the factor 0.79 on the square clusters and 0.61 on the chains. The slower fall is compatible with long-range excitonic order in $d=2$, but three sizes prove neither a finite limit there nor a vanishing one for the chain.

## Calculated quantities

```
inputs: ta = 1.0, tb = -0.5, U = 20.0, B = 0.3 (ta), d = 2
Jz = 0.125 ta
Jp = -0.1 ta
Jz/|Jp| = 1.25 
w = 1.5 ta
2x3 cluster max level error, U=20 = 0.00764504 ta
error ratio U=80/160, 2x3 cluster = 7.98563 
error ratio U=80/160, triangle = 4.03202 
5-ring U=80 error, derived sign of Jp = 3.76388e-05 ta
5-ring U=80 error, opposite sign = 0.018046 ta
N=8 n=2 condensate n0/N, EFKM = 0.208423 
N=8 n=2 condensate n0/N, XXZ = 0.213134 
rho error ratio U=80/160 = 4.0014 
Bc2 strong coupling d=2 = 0.45 ta
next-order term 4w^4/U^3 = 0.00253125 ta
Bc2 exact one-exciton d=2 = 0.452474 ta
Bc2 EFKM 4x4 = 0.455173 ta
Bc2 d=1 exact = 0.223748 ta
Bc2 d=1 strong coupling = 0.225 ta
Bc1 mean field = 0.15 ta
Bc1 grid search = 0.15 ta
m just above Bc1 = -0.166667 
|<a+b>| just above Bc1 = 0.471405 
e Neel = -0.125 ta
mean field e at B = -0.1625 ta
mean field m at B = -0.333333 
mean field <na> at B = 0.166667 
mean field |<a+b>| at B = 0.372678 
4x4 upper field = 0.45 ta
4x4 lower field = 0.103896 ta
4x4 sector reached at lower field: n = 7
4x4 E(2)-2E(1)+E(0) = 0.0380926 ta
4x4 ground sector at B: n = 4, n/N = 0.2500
4x4 e at B = -0.171326 ta
4x4 n=8: E = -2.23714 ta, staggered Mz^2 = 0.1528, Mx^2+My^2 = 0.1259
4x4 n=4: E = -1.54122 ta, staggered Mz^2 = 0.0187, Mx^2+My^2 = 0.1910
4x4 n=0: E = 0.00000 ta, staggered Mz^2 = 0.0000, Mx^2+My^2 = 0.0312
tb=0: Bc1 = Bc2 (N=8) = 0.2 ta
N=8 n0/N: square 0.2131, chain 0.1775, bound 0.2188
N=16 n0/N: square 0.1753, chain 0.1227, bound 0.2031
N=20 n0/N: square 0.1683, chain 0.1084, bound 0.2000
ratio N=20/N=8: square 0.7897, chain 0.6110; mean field n0/N = 0.1875
for ta = 100 meV: Bc1 = 15.00 meV, Bc2 = 45.00 meV, exact Bc2 = 45.25 meV
```
